\section*{State-Targeted Energy Projection: Minimal Shift and Local Convergence}

\section{Two sites and two electrons}

Consider two sites with hopping \(t>0\), on-site repulsion \(U>0\), and two electrons of opposite spin in one real orbital \(v=(v_1,v_2)\). In restricted mean field the energy and the Fock matrix are
\begin{equation}
E=-4t\,v_1v_2+U(v_1^4+v_2^4),\qquad
F=\begin{pmatrix}Uv_1^2&-t\\-t&Uv_2^2\end{pmatrix}.
\end{equation}
The antibonding orbital \(a=(1,-1)/\sqrt2\) and the bonding orbital \(b=(1,1)/\sqrt2\) both give uniform density. At either solution, \(F\) therefore has the eigenvalues \(U/2+t\) for \(a\) and \(U/2-t\) for \(b\).

We want the solution with \(a\) occupied. Filling the lowest level (aufbau) would select \(b\). State-targeted energy projection (STEP) adds \(\eta(1-vv^T)\) to \(F\), which raises everything outside the current occupied space by \(\eta\). At the target, \(a\) is the lower level if \(U/2+t<U/2-t+\eta\), that is, if \(\eta>2t\).

This makes the target a fixed point, but an iteration must also return to it after a small displacement. Put \(v=a+\kappa b\) with \(|\kappa|\ll1\). Then \(v_1^2=\tfrac12+\kappa\) and \(v_2^2=\tfrac12-\kappa\) to first order, so \(F\) changes by \(U\kappa\,\mathrm{diag}(1,-1)\), whose \(ba\) element is \(U\kappa\). The projector \(1-vv^T\) has \(ba\) element \(-\kappa\), because it follows the displaced orbital. The total coupling is \((U-\eta)\kappa\). Dividing minus this coupling by the level difference \(\eta-2t\) gives the new admixture,
\begin{equation}
\kappa'=\frac{\eta-U}{\eta-2t}\,\kappa .
\label{eq:two}
\end{equation}

For \(\eta>2t\), the factor is below \(1\) when \(U>2t\), and above \(-1\) when \(\eta>t+U/2\). The first condition does not contain the shift. To see its meaning, write \(v=a\cos\theta+b\sin\theta\), which gives
\begin{equation}
E=2t\cos2\theta+\tfrac U2(1+\sin^22\theta)
=2t+\tfrac U2+2(U-2t)\theta^2+O(\theta^4).
\end{equation}
Among real orbitals shared by both spins, the antibonding determinant is a local energy minimum for \(U>2t\) and a maximum for \(U<2t\). In the second case every shift that selects it also repels the iteration from it. The restriction matters: if the two spins may have different orbitals, opposite displacements lower the energy even for \(U>2t\), and the minimum becomes a saddle.

For \(U=4t\), aufbau selection needs \(\eta>2t\) but contraction needs \(\eta>3t\). At \(\eta=2.7t\) the factor is \(-1.3/0.7=-1.86\), and the iteration leaves with alternating sign. At \(\eta=3.2t\) it is \(-0.8/1.2=-0.67\), and the iteration converges. At \(\eta=U\) the linear error vanishes in one step, while for \(\eta\to\infty\) the factor tends to \(1\) and progress stops. Iterations at four values of \(U/t\) and five shifts agree with the two inequalities in every case (see the numerical output).

\section{The algorithm and its minimal shift}

Let the orbitals be real and expressed in an orthonormal basis, and let \(P\) be the projector on the \(N\) occupied orbitals. The mean-field energy is
\begin{equation}
E(P)=w\left[\operatorname{tr}hP+\tfrac12\operatorname{tr}P\,G(P)\right],
\qquad F(P)=h+G(P),
\label{eq:energy}
\end{equation}
where \(G\) is linear and \(\operatorname{tr}A\,G(B)=\operatorname{tr}B\,G(A)\). For closed shells \(w=2\); for spin orbitals \(w=1\). In the unrestricted case \(P\) and \(F\) have two spin blocks, each filled separately. In a basis with overlap matrix \(S\), the added term is \(\eta\,SC_vC_v^TS\), with \(C_v\) the virtual orbital coefficients.

One plain STEP iteration is:
\begin{enumerate}
\item Build \(F(P)\) and choose \(\eta\).
\item Diagonalize \(F(P)+\eta(1-P)\).
\item Occupy the lowest orbitals of each spin and form the new \(P\).
\end{enumerate}
No accelerator such as DIIS is included. An accelerator combines several iterates and has a different Jacobian, so the convergence statements below do not carry over to it.

A target \(P_*\) is stationary when its occupied--virtual Fock elements vanish, \(F_{ai}=0\). Indices \(i,j\) denote occupied and \(a,b\) virtual orbitals. We may then choose orbitals that diagonalize \(F\), with energies \(\varepsilon_i,\varepsilon_a\). The shift leaves \(\varepsilon_i\) alone and changes \(\varepsilon_a\) to \(\varepsilon_a+\eta\). Aufbau therefore selects the target if
\begin{equation}
\eta>\eta_{\min}=\max_{i,a}(\varepsilon_i-\varepsilon_a),
\label{eq:min}
\end{equation}
where \(i\) and \(a\) have the same spin. Below \(\eta_{\min}\) at least one target orbital is replaced. At equality the choice is ambiguous, so \(\eta_{\min}\) is a threshold and a positive margin is needed.

\subsection*{Control of one step away from stationarity}

During the iteration \(F_{ai}\ne0\). In the current occupied and virtual spaces, write the shifted matrix for one spin as
\begin{equation}
M=\begin{pmatrix}A&B^T\\B&C\end{pmatrix},\qquad
\delta=\lambda_{\min}(C)-\lambda_{\max}(A)>0.
\end{equation}
Here \(C\) includes \(\eta\). By Cauchy interlacing, the \(N\)th eigenvalue of \(M\) is at most \(\lambda_{\max}(A)\), and the next is at least \(\lambda_{\min}(C)\). The gap of \(M\) is thus at least \(\delta\), whatever the size of \(B\).

Write the new occupied space as the columns of \(\binom{1}{X}\). Invariance under \(M\) requires \(A+B^TX=\Lambda\) and \(B+CX=X\Lambda\) for some matrix \(\Lambda\). Eliminating \(\Lambda\) gives
\begin{equation}
B+CX-XA-XB^TX=0.
\end{equation}
Let \(\tau\) be the largest singular value of \(X\), with unit vectors obeying \(Xu=\tau v\) and \(X^Tv=\tau u\). Multiplication by \(v^T\) on the left and \(u\) on the right gives
\begin{equation}
\tau\,(v^TCv-u^TAu)=-(1-\tau^2)\,v^TBu .
\end{equation}
The bracket is at least \(\delta\), hence \(\tau\delta\le|1-\tau^2|\,\|B\|\), with the spectral norm. This excludes \(\tau=1\). Now replace \(B\) by \(sB\) and let \(s\) grow from 0 to 1. The gap stays open, so the occupied space moves continuously from \(\tau=0\) and cannot cross \(\tau=1\). Since \(\tau=\tan\theta\), with \(\theta\) the largest angle between old and new occupied spaces,
\begin{equation}
\theta<45^\circ,\qquad \tan2\theta\le\frac{2\|B\|}{\delta}.
\label{eq:angle}
\end{equation}

This justifies an adaptive choice: compute \(\eta_{\min}(P)\) from the eigenvalues of the diagonal blocks of \(F(P)\), and use
\begin{equation}
\eta=\max\{0,\eta_{\min}(P)+m\},\qquad m>0 .
\end{equation}
Then \(\delta\ge m\) in both spin blocks. The bound was tested on 300 random matrices; the largest ratio of \(\tan2\theta\) to its bound was 0.946. It limits one step and does not prevent many steps from accumulating into a different state.

\section{Propagation of a small error}

\subsection*{The Jacobian}

Displace each target orbital by \(\phi_i\to\phi_i+\sum_a\kappa_{ai}\phi_a\). To first order
\begin{equation}
\delta P=\sum_{ai}\kappa_{ai}(\phi_a\phi_i^T+\phi_i\phi_a^T),
\end{equation}
and the Fock response is \(\delta F_{ai}=(K\kappa)_{ai}\), with
\begin{equation}
K_{ai,bj}=\phi_a^T\,G(\phi_b\phi_j^T+\phi_j\phi_b^T)\,\phi_i .
\end{equation}
The symmetry of \(G\) makes \(K\) symmetric. For unrestricted Hartree--Fock, with spins \(\sigma\) of \(a,i\) and \(\sigma'\) of \(b,j\),
\begin{equation}
K_{ai,bj}=2(ai|bj)-\delta_{\sigma\sigma'}\left[(ab|ij)+(aj|ib)\right].
\end{equation}

The moving projector contributes \(-\eta\kappa_{ai}\). First-order perturbation theory for the shifted matrix then gives
\begin{equation}
\kappa'_{ai}=-\frac{(K\kappa)_{ai}-\eta\kappa_{ai}}
{\varepsilon_a+\eta-\varepsilon_i}.
\end{equation}
Define the diagonal matrices \(\Delta=\mathrm{diag}(\varepsilon_a-\varepsilon_i)\) and \(D=\Delta+\eta\), and let \(H=\Delta+K\). Since \(\eta-K=D-H\),
\begin{equation}
\kappa'=J\kappa,\qquad J=1-D^{-1}H .
\label{eq:jac}
\end{equation}
An adaptive \(\eta\) has the same Jacobian. Its variation \(\delta\eta\) is of first order and multiplies \(1-P_*\), which has no occupied--virtual element; its product with \(\delta P\) is of second order.

\subsection*{Why \(H\) is the energy Hessian}

Put \(R=P-P_*\). Linearity and symmetry of \(G\) in Eq.~\eqref{eq:energy} give
\begin{equation}
E(P)-E(P_*)=w\left[\operatorname{tr}F(P_*)R+\tfrac12\operatorname{tr}R\,G(R)\right].
\end{equation}
The occupied--virtual part of \(R\) drops out of the first trace because \(F_{ai}=0\). To second order, the diagonal blocks of \(R\) are \(-\kappa^T\kappa\) (occupied) and \(\kappa\kappa^T\) (virtual), by orthonormalization. They contribute \(\sum_{ai}(\varepsilon_a-\varepsilon_i)\kappa_{ai}^2\). In the second trace \(R\) may be replaced by \(\delta P\), whose two off-diagonal blocks cancel the factor \(\tfrac12\) and leave \(\kappa^TK\kappa\). Therefore
\begin{equation}
E=E_*+w\,\kappa^TH\kappa+O(\kappa^3).
\end{equation}
For the two-site target, \(\Delta=-2t\), \(K=U\) and \(w=2\), which reproduces both the energy expansion and Eq.~\eqref{eq:two}.

\subsection*{The contraction condition}

For \(\eta>\eta_{\min}\) all elements of \(D\) are positive, so \(J\) is similar to a symmetric matrix:
\begin{equation}
D^{1/2}JD^{-1/2}=1-D^{-1/2}HD^{-1/2}.
\end{equation}
Its eigenvalues lie between \(-1\) and \(1\) if and only if
\begin{equation}
0<H<2D,
\label{eq:condition}
\end{equation}
in the sense of quadratic forms. The linearized map then contracts in the norm \(\|D^{1/2}\kappa\|\). The right-hand inequality reads \(2\eta+\Delta-K>0\), or
\begin{equation}
\eta>\tfrac12\lambda_{\max}(K-\Delta).
\label{eq:second}
\end{equation}
If \(H\) is positive definite, a shift large enough to meet both Eq.~\eqref{eq:min} and Eq.~\eqref{eq:second} makes the iteration contract. If \(H\) has a negative eigenvalue, as at an ordinary saddle, no admissible shift works. By Sylvester's law, \(D^{-1/2}HD^{-1/2}\) has as many negative eigenvalues as \(H\), and each produces an eigenvalue of \(J\) above 1. A zero mode of \(H\) gives the eigenvalue 1, and linear theory then leaves that direction undecided.

This was tested on a random model with three electrons in six orbitals, with \(H\) taken from energy differences and \(J\) from differences of the iteration map. The matrices satisfy Eq.~\eqref{eq:jac} to \(10^{-5}\), and three negative curvatures accompany three growing modes.

The growth can be bounded. Let \(h_0<0\) be the lowest eigenvalue of \(H\), and let \(\eta=\eta_{\min}+m\), so that the smallest element of \(D\) is \(m\). The largest eigenvalue of \(J\) is the maximum of \(1-x^THx/x^TDx\), hence
\begin{equation}
\rho_+\le1+\frac{|h_0|}{m}.
\label{eq:growth}
\end{equation}
A larger margin slows the escape without stopping it.

The limit of large \(\eta\) shows why. At a fixed non-stationary \(P\), the next displacement is \(\kappa_{ai}=-F_{ai}/\eta+O(\eta^{-2})\), and the first-order energy change is \(2w\sum F_{ai}\kappa_{ai}\). Thus
\begin{equation}
E(P')-E(P)=-\frac{2w}{\eta}\sum_{ai}F_{ai}^2+O(\eta^{-2}).
\end{equation}
The iteration becomes steepest descent, which moves away from a saddle along its downhill directions.

\subsection*{Maximum-overlap selection}

Suppose instead that \(\eta=0\) and the new orbitals are those overlapping most with the old ones. Near a target without occupied--virtual degeneracy, the same perturbation formula applies, and
\begin{equation}
J_{\rm overlap}=-\Delta^{-1}K=1-\Delta^{-1}H .
\end{equation}
For a non-aufbau target \(\Delta\) has negative elements. A negative curvature can then be divided by a negative level difference, which allows contraction at a saddle. In the two-site model the factor is \(U/2t\), so overlap selection converges for \(U<2t\), where STEP fails, and fails for \(U>2t\), where STEP can converge.

\section{Stopping criteria and error estimates}

Near the target, the gradient of \(w\kappa^TH\kappa\) is \(2wH\kappa\), while the energy gradient in terms of the Fock matrix is \(2wF_{ai}\). Hence the residual is \(r=H\kappa\) to first order. If \(H\) is invertible,
\begin{equation}
\|\kappa\|\le\frac{\|r\|}{\min_n|h_n|},\qquad
E-E_*=w\,r^TH^{-1}r ,
\end{equation}
to leading order, with \(h_n\) the eigenvalues of \(H\). The energy error is quadratic in the residual and can have either sign at a saddle.

A small residual establishes stationarity, not stability. The change between iterations is weaker evidence still, because \(\kappa'-\kappa=-D^{-1}H\kappa\) becomes small for large \(\eta\) even when \(\kappa\) is not small. If one mode with factor \(0<\rho<1\) dominates, the error left after a step is \(\rho/(1-\rho)\) times the length of that step.

\section{Two excited determinants of helium}

The helium atom is treated by unrestricted Hartree--Fock in an uncontracted Gaussian basis of s and p functions, 28 in all. The targets are \(1s{\uparrow}2s{\downarrow}\) and \(1s{\uparrow}2p_z{\downarrow}\). Correlation and relativity are left out, and the finite basis adds its own error. These determinants also mix singlet and triplet. With spatial overlap \(s\) of the two orbitals, the triplet weight is \((1-s^2)/2\), so \(\langle S^2\rangle=1-s^2\) in units of \(\hbar^2\). This is 0.988 for \(1s2s\) and, by parity, 1 for \(1s2p\).

The stationary orbitals were found without STEP, by letting each electron move in the field of the nucleus and the other electron. This is equivalent for an occupied orbital, since its own Coulomb and exchange terms cancel. The determinants lie 19.28 eV (\(1s2s\)) and 20.01 eV (\(1s2p\)) above the \(1s^2\) solution at \(-2.8613\) hartree. A denser and more diffuse basis (16 s and 9 p shells, with or without four d shells) lowers this energy to \(-2.8617\) hartree and raises both excitation energies by 0.002 eV. It changes the thresholds \(\eta_{\min}\) and the negative Hessian eigenvalues below by about \(10^{-4}\) hartree.

\subsection*{The \(1s2s\) target}

The spin-down occupied level is at \(-0.1532\) hartree and the lowest spin-down virtual level at \(-0.5892\) hartree. Hence
\begin{equation}
\eta_{\min}=-0.1532+0.5892=0.4360\ \text{hartree}=11.86\ \text{eV}.
\end{equation}
This is not the excitation energy: it is a difference of Fock levels at fixed orbitals, and the empty level includes repulsion from both electrons. With the shift 0.001 hartree above the threshold, one step from the target keeps the spin-down orbital; 0.001 hartree below, it loses it.

The lowest Hessian eigenvalue is \(-0.676\) hartree, and it is the only negative one. For \(m=0.1\) hartree, Eq.~\eqref{eq:growth} allows a growth factor up to \(1+0.676/0.1=7.76\); the computed factor is 7.72. At \(m=10\) hartree it is still 1.068.

An admixture of \(10^{-8}\) of the lowest spin-down virtual orbital should reach order one after about
\begin{equation}
\frac{\ln10^8}{\ln7.716}=\frac{18.42}{2.043}=9.0
\end{equation}
steps at \(m=0.1\) hartree. In the full iteration, the weight of the target orbital falls below one half after 10 steps, and the run ends in the \(1s^2\) solution. Overlap selection has spectral radius 0.848 at the same saddle and returns to it from an initial admixture of \(10^{-2}\). The radius belongs to the mode that mixes p functions into the spin-down orbital. An admixture of s type does not excite this mode and decays faster, by about 0.53 per step.

\subsection*{The \(1s2p\) target with and without symmetry}

Here \(\eta_{\min}=0.453\) hartree, or 12.32 eV. The Hessian has two negative and two zero modes. The zero modes turn \(2p_z\) toward \(p_x\) or \(p_y\): in this basis the spin-up orbital is spherical, so the energy does not depend on the direction of the p orbital. The Hessian separates into symmetry blocks, and it is positive in the block that keeps the spin-up orbital of s type and the spin-down orbital of \(p_z\) type (see below), so both negative modes break the symmetry of the target. Without a symmetry constraint, the seeded iteration again ends in \(1s^2\).

Now remove, after every step, all components except s functions for spin up and \(p_z\) functions for spin down. (In a basis with d functions the spin-up orbital acquires a small \(d_{z^2}\) part, of weight about \(5\times10^{-6}\). This part must be kept in the block, since the target is not stationary without it.) Within this block the lowest Hessian eigenvalue is \(+0.071\) hartree, so the target is a local minimum. The bound in Eq.~\eqref{eq:second} is \(-0.122\) hartree, well below the shift in use. Both values depend on the diffuse functions: in the larger basis they are \(+0.070\) and \(-0.088\) hartree. With \(m=0.1\) hartree, the predicted and measured error factors are both 0.901. One decimal digit therefore costs
\begin{equation}
\frac{\ln10}{-\ln0.9009}\approx22
\end{equation}
steps, and the error left after a step is about \(0.901/0.099\approx9\) times its length. After 400 steps the distance from the target is of order \(10^{-14}\). Most of this cost comes from the shift, which is needed here because each step diagonalizes the full matrix before the forbidden components are removed. If the Fock matrices are instead diagonalized within the block, the target is the aufbau solution there, and the iteration converges faster with \(\eta=0\): the error factor is 0.59, or about 4 steps per digit.

Symmetric starting orbitals can be enough if the forbidden components stay exactly zero in the arithmetic, but this is a fragile protection. In the full space the largest growth factor is 7.95 per step at this margin, so a rounding error that reaches an unstable component grows quickly. Enforcing the symmetry removes that risk.

\section*{Computed results}
\begin{verbatim}
rotation bound: largest tan(2 theta)/bound = 0.9462
rotation bound: largest tan(theta) = 0.8752
random model: Jacobian error = 9.9e-06
random model: negative Hessian modes = 3, growing modes = 3
large shift: energy change / steepest-descent value = 0.99984
two-site U/t=1.0: STEP converges at eta/t 2.2:no 2.7:no 3.2:no 4.3:no 6.0:no; max overlap: yes
two-site U/t=3.0: STEP converges at eta/t 2.2:no 2.7:yes 3.2:yes 4.3:yes 6.0:yes; max overlap: no
two-site U/t=4.0: STEP converges at eta/t 2.2:no 2.7:no 3.2:yes 4.3:yes 6.0:yes; max overlap: no
two-site U/t=6.0: STEP converges at eta/t 2.2:no 2.7:no 3.2:no 4.3:yes 6.0:yes; max overlap: no
He basis functions = 28, margin = 0.1 hartree
He 1s1s: E = -2.861282 hartree
He 1s2s: E = -2.152825 hartree, above 1s1s by 19.278 eV
He 1s2s: <S^2> = 0.9878
He 1s2s: down-spin occupied = -0.15323, lowest virtual = -0.58920 hartree
He 1s2s: minimal shift = 0.43596 hartree = 11.863 eV
He 1s2s: target weight 0.001 hartree above/below minimal shift = 1.0000/0.0000
He 1s2s: Jacobian error = 1.5e-07, lowest Hessian value = -0.67624 hartree
He 1s2s: negative/zero Hessian modes = 1/0, growing modes = 1
He 1s2s: growth factor at margins 0.1, 0.5, 2, 10 hartree = 7.7158, 2.3461, 1.3374, 1.0676
He 1s2s: noise 1e-08, target weight below 1/2 after 10 steps; linear estimate 9.0
He 1s2s: final energy after escape = -2.861282 hartree
He 1s2s: max-overlap spectral radius = 0.8484, final distance = 8.0e-14
He 1s2p: E = -2.125805 hartree, above 1s1s by 20.013 eV
He 1s2p: <S^2> = 1.0000
He 1s2p: down-spin occupied = -0.12611, lowest virtual = -0.57869 hartree
He 1s2p: minimal shift = 0.45257 hartree = 12.315 eV
He 1s2p: target weight 0.001 hartree above/below minimal shift = 1.0000/0.0000
He 1s2p: Jacobian error = 1.5e-07, lowest Hessian value = -0.69628 hartree
He 1s2p: negative/zero Hessian modes = 2/2, growing modes = 2
He 1s2p: growth factor at margins 0.1, 0.5, 2, 10 hartree = 7.9476, 2.3905, 1.3479, 1.0696
He 1s2p: noise 1e-08, target weight below 1/2 after 10 steps; linear estimate 8.9
He 1s2p: final energy after escape = -2.861282 hartree
He 1s2p in symmetry block: lowest Hessian value = 0.07117 hartree
He 1s2p in symmetry block: second lower bound on shift = -0.12206 hartree
He 1s2p in symmetry block: predicted/measured error factor = 0.90088/0.90088
He 1s2p in symmetry block: distance after 400 steps = 1.8e-14
\end{verbatim}
